Adiabatic electrocaloric temperature change with a field-dependent heat capacity, part 2

How much does a ferroelectric film warm when a field is applied reversibly and without heat exchange, and which heat capacity sets the answer? T is temperature, E the internal field, P the polarization along it, S the entropy and C_E the heat capacity at constant field, both per unit volume, in SI units and under one fixed mechanical constraint. The state goes from (T1,E1) to (T2,E2), with θ = T2 − T1, and ΔS is the isothermal entropy change at T1. The first half derived the Maxwell relation, the adiabatic law and the field dependence of C_E:

(∂S/∂E)_T = (∂P/∂T)_E.   (3)

dT/dE|_S = −[T/C_E(T,E)] (∂P/∂T)_E.   (6)

(∂C_E/∂E)_T = T (∂²P/∂T²)_E.   (7)

For small changes, the first-order and second-order formulas are

θ1 = −T1 ΔS/C_E(T1,E2),   (11)

θ = θ1 + (θ1²/2) [1/T1 − (∂C_E/∂T)/C_E] + O(θ1³),   (12)

with the bracket evaluated at (T1,E2). The estimate θ_frozen = −T1 ΔS/C_E(T1,E1) uses the initial-field heat capacity instead.

Where phases a and b coexist along a line E_t(T), the entropy jump is

S_b − S_a = −(P_b − P_a) dE_t/dT.   (14)

The model is a single-domain material with a continuous transition, in mean-field theory:

g(P;T,E) = g0(T) + a(T − T0)P²/2 + bP⁴/4 − EP,   (15)

with constants a > 0 and b > 0, and g0 the non-polar part. With α = a(T − T0), the equilibrium condition and the second derivative of g are

E = αP + bP³.   (16)

κ = α + 3bP²,   (17)

and κ = dE/dP at constant T. For E > 0 the stable branch is the one positive solution P. At zero field, P = 0 above T0, while below T0 P² = −α/b and κ = −2α.

The numerical output also lists a test of the adiabatic law on a cluster of four coupled two-state dipoles, in dimensionless units with k_B = 1, taken from E = 0 to E = 2.

### 12. Entropy and heat capacity

Differentiate equation (16) with respect to T at fixed E. Since dα/dT = a,

0 = aP + (α + 3bP²)(∂P/∂T)_E,

so that

(∂P/∂T)_E = −aP/κ.   (18)

For P > 0 this is negative, and applying the field warms the material.

The equilibrium free energy is G(T,E) = g(P(T,E);T,E). Its temperature derivative has an explicit part and a part from the change of P. The second part is multiplied by ∂g/∂P, which vanishes at equilibrium. Therefore

S = −∂G/∂T = S0(T) − aP²/2, with S0 = −dg0/dT.   (19)

Polar order lowers the entropy by aP²/2. As a check on the sign, differentiate (19) with respect to E at fixed T. The result is −aP(∂P/∂E) = −aP/κ, which agrees with (18) as the Maxwell relation requires.

Let C0 = T dS0/dT. Then

C_E = T(∂S/∂T)_E = C0 − TaP(∂P/∂T)_E,

and equation (18) gives

C_E = C0 + Ta²P²/κ.   (20)

The second term is the heat needed to reduce the polar order as the temperature rises at fixed field. At zero field above T0 it vanishes. At zero field below T0, P² = −α/b and κ = −2α, and it equals Ta²/(2b). This is the mean-field step of the heat capacity at the transition. In a strong field, where 3bP² is much larger than |α|, it approaches Ta²/(3b) from either side.

### 13. When a field raises or lowers the heat capacity

The limits just found suggest that the field acts in opposite senses above and below T0. To prove it, differentiate P²/κ with respect to P at constant T, using ∂κ/∂P = 6bP:

d(P²/κ)/dP = (2Pκ − 6bP³)/κ² = 2P(κ − 3bP²)/κ² = 2αP/κ².

Multiplying by ∂P/∂E = 1/κ and by Ta² gives

(∂C_E/∂E)_T = 2Ta²αP/κ³.   (21)

For P > 0 the sign is that of α. In this model a field raises C_E above T0 and lowers it below T0. At T = T0 and any nonzero field, κ = 3bP² and

C_E = C0 + T0a²/(3b),

which does not depend on the field.

The physical reason lies in how strongly the polar order responds to warming. Above T0 there is no polar order at zero field, so nothing polar can be lost on warming. A field creates order that warming can then reduce. Below T0 the spontaneous order is already sensitive to temperature, and a field stiffens it.

The clean change of sign at T0 and the strong-field limit Ta²/(3b) belong to the quartic energy (15). A term cP⁶/6 adds 5cP⁴ to κ and replaces α in the numerator of (21) by α − 5cP⁴. With c > 0 a strong field then lowers C_E again even above T0. For the parameters of Section 16 at 320 K, c = 2×10¹⁰ V m⁹/C⁵ supplies about 6 per cent of the full field and already makes the slope negative there, although C_E stays above its zero-field value. For a real film the sign must be read from the curvature of the measured P(T) through equation (7).

### 14. The isentropic law in closed form

Let C0 be constant over the temperature range of interest. Then S0 = C0 ln T plus a constant. Equating the entropies (19) of the two end states gives

C0 ln T2 − aP2²/2 = C0 ln T1 − aP1²/2,

where P1 = P(T1,E1) and P2 = P(T2,E2). Solving for T2,

T2 = T1 exp[a(P2² − P1²)/(2C0)].   (22)

This is an implicit equation, because P2 depends on T2. It has at most one solution on the stable branch. To see this, form

R(T) = C0 ln(T/T1) − a[P(T,E2)² − P1²]/2.

Its derivative is C0/T − aP ∂P/∂T = C_E/T, which is positive, so R can cross zero once at most.

Equation (22) contains C0, although the first half insisted on C_E. The two agree. With P as the path variable, the entropy differential is

dS = (C0/T) dT − aP dP,

so that dT/dP|_S = aTP/C0. The heat capacity in this equation is the one at constant polarization, which in this model is C0. The polar part of C_E has not been dropped. It enters through the shift of P2 as the material warms. To first order in θ,

P(T2,E2)² ≈ P(T1,E2)² + 2P(∂P/∂T)_E θ,

with P and its derivative on the right taken at (T1,E2). Inserting this into the logarithm of (22), with ln(T2/T1) ≈ θ/T1, gives

C0 θ/T1 = −ΔS + aP(∂P/∂T)_E θ.

Collecting the terms in θ on the left produces [C0 − T1aP(∂P/∂T)_E] θ/T1 = −ΔS, and the bracket is C_E(T1,E2). This is the formula for θ1 again. Using C0 together with P(T1,E2) would omit the shift and overestimate this first-order warming.

### 15. Weak fields

Let the field start from zero. Above T0, if bP² is much smaller than α, equation (16) gives P ≈ E/α. If the polar part of C_E is also small compared with C0, then

θ ≈ T1aE²/(2C0α²) = T1E²/[2C0a(T1 − T0)²].   (23)

The warming is quadratic in the field, because above T0 the entropy is a smooth function of E that does not depend on the sign of E.

Below T0 the spontaneous polarization P_s is already present, and κ = 2a(T0 − T1). The adiabatic law gives a linear initial response:

θ ≈ T1P_sE/[2(T0 − T1)C_E(T1,0)].   (24)

Equations (23) and (24) both diverge as T1 approaches T0, where their weak-field conditions fail. At T1 = T0 equation (16) gives P = (E/b)^(1/3), and the small-change formula (11) gives a finite estimate:

θ1 = T0a(E/b)^(2/3)/(2C_E), with C_E = C0 + T0a²/(3b).

This remains an estimate even for very weak fields. Near T0 the heat capacity changes over a temperature range that shrinks as E^(2/3), just as θ1 does, so the relative error does not vanish as E tends to zero. For the parameters of Section 16 the limit is small: θ1 is about 0.2 per cent too low.

### 16. Worked example: a start above T0

The parameters are round model values, not a fit to any material:

T0 = 300 K, a = 5×10⁶ V m/(C K), b = 10¹⁰ V m⁵/C³,

C0 = 2.5×10⁶ J/(m³ K).

The field rises from zero to 10⁸ V/m, which is 1 MV/cm. Temperature changes are quoted to 0.01 K so that the approximations can be compared. The model itself does not deserve such precision as a prediction. A field of this size is a thin-film value and lies above the usual breakdown field of bulk ceramics. The relative size of the polar heat capacity is set by Ta²/(bC0), which is 0.3 at T0 for these values, and the chosen a corresponds to a Curie constant 1/(ε₀a) of 2.3×10⁴ K. The percentages below are therefore specific to these parameters. With a = 7.5×10⁵ V m/(C K) and the same b, the polar part at 250 K and zero field is only 0.3 per cent of C0 instead of 12.5 per cent.

At T1 = 320 K, α = 5×10⁶ × 20 = 10⁸ V m/C. The value P = 0.200 C/m² solves equation (16), since

10⁸ × 0.2 + 10¹⁰ × 0.2³ = 2×10⁷ + 8×10⁷ = 10⁸ V/m.

The isothermal entropy change is

ΔS = −5×10⁶ × 0.04/2 = −1.00×10⁵ J/(m³ K).

The curvature is κ = 10⁸ + 3×10¹⁰ × 0.04 = 1.3×10⁹ V m/C. The polar heat capacity is then

320 × (5×10⁶)² × 0.04/(1.3×10⁹) = 2.46×10⁵ J/(m³ K),

so C_E rises from 2.500×10⁶ at zero field to 2.746×10⁶ J/(m³ K) at full field. The two simple estimates are

θ_frozen = 320 × 10⁵/(2.500×10⁶) = 12.80 K,

θ1 = 320 × 10⁵/(2.746×10⁶) = 11.65 K.

The second-order formula gives 11.87 K. The full law (22) gives 11.88 K, with P2 = 0.1909 C/m². This can be checked by hand, because a/(2C0) = 1 m⁴/C² for these parameters:

T2 = 320 × exp(0.1909²) = 320 × exp(0.03644) = 331.88 K.

Relative to the full result, the frozen estimate is 7.8 per cent too high and θ1 is 1.9 per cent too low.

### 17. The same field below T0

At T1 = 250 K the polarization rises from 0.1581 to 0.2538 C/m², and ΔS = −9.85×10⁴ J/(m³ K). The heat capacity now falls with field, from 2.813×10⁶ to 2.739×10⁶ J/(m³ K), as equation (21) predicts. The estimates are

θ_frozen = 250 × 9.851×10⁴/(2.8125×10⁶) = 8.76 K,

θ1 = 250 × 9.85×10⁴/(2.739×10⁶) = 8.99 K.

The second-order formula and the full law both give 9.15 K to this precision. The frozen estimate is 4.3 per cent too low relative to the full result, and θ1 is 1.7 per cent too low.

The opposite errors of the frozen estimate have two sources. One is the ratio of the full-field to the zero-field heat capacity, which is 1.098 at 320 K and 0.974 at 250 K. The other is the second-order term, which is positive at both starts and is missing from both simple estimates. At 320 K the two partly cancel, and at 250 K they act together.

The differential law was also integrated numerically for both starts, with C_E taken from second differences of the minimized free energy. It agreed with equation (22) within the test tolerance of 0.001 K. In a separate test from a nonzero field at 320 K, halving the field increment reduced the error of the second-order formula by a factor of 7.65. A cubic remainder gives a factor of 8 in the limit of small increments.

### 18. Removing the field

Now start at the same temperatures with the full field applied, and remove it. From 320 K, assume that the final state lies above T0, so that P2 = 0. Equation (22) gives

T2 = 320 × exp(−0.0400) = 307.45 K.

This is above 300 K, so the assumption is consistent. The cooling is 12.55 K, compared with a heating of 11.88 K from the same starting temperature. From 250 K the cooling is 8.62 K, compared with a heating of 9.15 K.

The inequality is not a sign of loss. Retracing the path shows that the cooling from T1 equals the heating that starts from the colder end state, and the numerical integration confirmed this for both starts. The remaining question is how the heating h = T2 − T1 varies with T1 at fixed end fields. Differentiating S(T2,E2) = S(T1,E1) gives

[C_E(T2,E2)/T2] dT2 = [C_E(T1,E1)/T1] dT1,

and therefore

dh/dT1 = T2C_E(T1,E1)/[T1C_E(T2,E2)] − 1.   (25)

At the heated state reached from 320 K, equation (20) gives C_E = 2.74×10⁶ J/(m³ K). The slope is

1.037 × 2.50/2.74 − 1 ≈ −0.054.

A colder start therefore gives a larger heating. At the heated state reached from 250 K, C_E is also 2.74×10⁶ J/(m³ K), and the slope is

1.037 × 2.81/2.74 − 1 ≈ +0.063.

There a colder start gives a smaller heating. Multiplied by the temperature offsets of −12.5 K and −8.6 K, these slopes give differences of about +0.7 K and −0.5 K, close to the computed +0.67 K and −0.53 K.

### 19. Use for a film capacitor

A thin film shares heat with its electrodes. Suppose that these passive layers stay at the film temperature, that the whole stack is isolated, and that their heat capacity per unit film volume is r. The conserved entropy then includes the passive part:

[(C_E + r)/T] dT + (∂P/∂T)_E dE = 0.

The denominator of the adiabatic law becomes C_E + r. For constant r, equation (22) keeps its form with C0 replaced by C0 + r. The passive layers reduce the temperature change, and they also make the field dependence of C_E a smaller fraction of the total. A film in good thermal contact with a thick substrate does not in general meet these conditions, because the lower electrode passes heat to the substrate while it is itself still warming. The formula is meant for a free-standing stack, or for one with a strong thermal barrier beneath it. In other cases the heat flow has to be calculated together with the electrocaloric effect. At long times a thick substrate takes up most of the heat, and little of the temperature change remains.

For a real film capacitor the choice of P(T,E) needs as much care as the heat capacity. A polarization read from a switching loop may depend on the field history. It is then not a function of T and E alone, and the Maxwell relation does not apply to it. The data must come from a branch that can be retraced, and a field-driven change between non-polar and polar phases requires the entropy jump of equation (14) if it is abrupt. The input and result values for the examples are listed in the numerical output that follows.

Computed values

```
Cluster initial temperature (dimensionless): 1.500
Cluster final field (dimensionless): 2.000
Cluster final temperature (dimensionless): 3.74363
Cluster initial entropy (k_B): 1.9546092
Cluster final entropy (k_B): 1.9546092
Landau T0 (K): 300.0
Landau a (V m/(C K)): 5.00e+06
Landau b (V m^5/C^3): 1.00e+10
Non-polar heat capacity C0 (MJ/(m^3 K)): 2.5000
Maximum field (V/m): 1.00e+08
Maximum field converted (MV/cm): 1.000
C_E at T0 and maximum field (MJ/(m^3 K)): 2.7500
Error ratio on halving field increment (no unit): 7.654
--- Start at T1 = 250.0 K ---
P at T1, zero field (C/m^2): 0.15811
P at T1, maximum field (C/m^2): 0.25378
Isothermal entropy change (kJ/(m^3 K)): -98.511
C_E at T1, zero field (MJ/(m^3 K)): 2.8125
C_E at T1, maximum field (MJ/(m^3 K)): 2.7393
Heating, C_E frozen at zero field (K): 8.756
Heating, C_E at final field, first order (K): 8.991
Heating, second order (K): 9.145
Heating, full isentropic law (K): 9.147
Final temperature after heating (K): 259.147
P after adiabatic heating (C/m^2): 0.24685
Temperature change on field removal from T1 (K): -8.621
Temperature after field removal (K): 241.379
P after field removal (C/m^2): 0.17120
Heating from that cold state, integrated (K): 8.621
--- Start at T1 = 320.0 K ---
P at T1, zero field (C/m^2): 0.00000
P at T1, maximum field (C/m^2): 0.20000
Isothermal entropy change (kJ/(m^3 K)): -100.000
C_E at T1, zero field (MJ/(m^3 K)): 2.5000
C_E at T1, maximum field (MJ/(m^3 K)): 2.7462
Heating, C_E frozen at zero field (K): 12.800
Heating, C_E at final field, first order (K): 11.653
Heating, second order (K): 11.873
Heating, full isentropic law (K): 11.877
Final temperature after heating (K): 331.877
P after adiabatic heating (C/m^2): 0.19090
Temperature change on field removal from T1 (K): -12.547
Temperature after field removal (K): 307.453
P after field removal (C/m^2): 0.00000
Heating from that cold state, integrated (K): 12.547
```
